# Free-energy correction from a learned potential to its reference

**Setting.** A learned interatomic potential $U_{\rm ML}$ has been fitted to a density-functional reference $U_{\rm ref}$ for hafnia. A 96-atom supercell, 32 formula units of HfO$_2$, is sampled at 300 K with the learned potential. For each sampled configuration the difference

$$D=U_{\rm ref}-U_{\rm ML}$$

is computed for the whole supercell. Its distribution is Gaussian with mean $m=20$ meV and standard deviation $s=50$ meV. These are chosen model parameters, not computed properties of HfO$_2$. The nuclei are classical, the cell is fixed, and all configurations belong to one crystal phase. At 300 K, $kT=25.852$ meV.

### Part (a): the free-energy difference as an average

*Question.* Express $\Delta F=F_{\rm ref}-F_{\rm ML}$ as an average over configurations sampled with the learned potential.

*Answer.* The classical partition function is a momentum integral times a configuration integral. The masses are the same for both potentials, so the momentum factors, together with the factors of Planck's constant and the permutation factors, cancel in the ratio:

$$\Delta F=-kT\ln\frac{\int e^{-U_{\rm ref}(R)/kT}\,dR}{\int e^{-U_{\rm ML}(R)/kT}\,dR}.$$

Both integrals run over the configurations $R$ of the chosen phase. Inserting $U_{\rm ref}=U_{\rm ML}+D$ in the numerator gives

$$\Delta F=-kT\ln\frac{\int e^{-D/kT}e^{-U_{\rm ML}/kT}\,dR}{\int e^{-U_{\rm ML}/kT}\,dR}
=-kT\ln\left\langle e^{-D/kT}\right\rangle_{\rm ML}.$$

No smallness of $D$ has been assumed. The correction is added to $F_{\rm ML}$ to obtain $F_{\rm ref}$.

### Part (b): the Gaussian case

*Question.* Evaluate the average for Gaussian $D$, and show that the correction includes a fluctuation term near $-48$ meV.

*Answer.* Let $y=D-m$. Then

$$\left\langle e^{-D/kT}\right\rangle_{\rm ML}
=\frac{e^{-m/kT}}{\sqrt{2\pi}\,s}\int_{-\infty}^{\infty}
\exp\left(-\frac{y^2}{2s^2}-\frac{y}{kT}\right)dy.$$

Completing the square in the exponent,

$$-\frac{y^2}{2s^2}-\frac{y}{kT}
=-\frac{1}{2s^2}\left(y+\frac{s^2}{kT}\right)^2+\frac{s^2}{2(kT)^2}.$$

The shifted Gaussian integrates to $\sqrt{2\pi}\,s$, which cancels the prefactor. Taking $-kT$ times the logarithm of what remains,

$$\Delta F=m-\frac{s^2}{2kT}.$$

The fluctuation term is

$$-\frac{s^2}{2kT}=-\frac{(50\ \text{meV})^2}{2\times25.852\ \text{meV}}=-48.35\ \text{meV}$$

per supercell, or $-1.511$ meV per formula unit. The total correction is $20-48.35=-28.35$ meV per supercell. Direct numerical integration of the Gaussian average also gives $-48.35$ meV for the fluctuation term.

The term is negative because the exponential gives more weight to configurations that the reference favours than it takes from those that the reference disfavours. A constant energy offset changes $m$ but not $s$. The value of $s$ must therefore be the spread about the mean, for the whole supercell, in the sampled ensemble; a root-mean-square error that contains the offset cannot be used in its place.

### Part (c): sampling with the reference instead

*Question.* Find the distribution of $D$ in the reference ensemble. How does the formula change if the frames come from that ensemble?

*Answer.* Passing to the reference ensemble multiplies the weight of each configuration by $e^{-D/kT}$, followed by normalization. The completed square in part (b) shows the outcome: a Gaussian with the same $s$ and with mean

$$m_{\rm ref}=m-\frac{s^2}{kT}=20-96.70=-76.70\ \text{meV}.$$

Eliminating $m$ from the result of part (b),

$$\Delta F=m_{\rm ref}+\frac{s^2}{kT}-\frac{s^2}{2kT}=m_{\rm ref}+\frac{s^2}{2kT}.$$

The fluctuation term changes sign because it is now measured from a different mean. The total is still $-28.35$ meV, midway between the two means.

For any distribution with finite averages, the two means bound $\Delta F$. The exponential function is convex, so $\langle e^{-D/kT}\rangle_{\rm ML}\ge e^{-\langle D\rangle_{\rm ML}/kT}$, which gives $\Delta F\le\langle D\rangle_{\rm ML}$. Exchanging the roles of the potentials gives $e^{\Delta F/kT}=\langle e^{D/kT}\rangle_{\rm ref}\ge e^{\langle D\rangle_{\rm ref}/kT}$, hence $\Delta F\ge\langle D\rangle_{\rm ref}$.

The reference mean lies $s/kT=1.934$ standard deviations below the mean of the learned ensemble. Of the frames sampled with the learned potential, 2.66 % lie below it, although half of the reference distribution does. The Gaussian form must therefore hold well into this tail, not merely near the centre.

### Part (d): what the fluctuation term means

*Question.* Consider one harmonic coordinate with $U_{\rm ML}=Kx^2/2$. Treat first a constant force error, $D=c+fx$, and then a stiffness error, $D=\eta Kx^2/2$ with $\eta>-1$. How does the fluctuation term depend on temperature in each case?

*Answer.* For the learned potential $\langle x\rangle=0$ and $\langle x^2\rangle=kT/K$. With a force error, $D$ is linear in a Gaussian variable and is itself Gaussian, with $m=c$ and $s^2=f^2kT/K$. Thus

$$-\frac{s^2}{2kT}=-\frac{f^2}{2K}.$$

The reference potential explains this value:

$$U_{\rm ref}=\frac K2x^2+fx+c=\frac K2\left(x+\frac fK\right)^2+c-\frac{f^2}{2K}.$$

It is the same parabola, displaced by $-f/K$, with its minimum $f^2/(2K)$ below the value $c$ that $U_{\rm ref}$ has at the learned minimum. The fluctuation term is the energy gained by relaxing from the learned minimum to the reference minimum. It is independent of temperature because $s^2$ grows in proportion to $T$.

For a numerical case take $K=1000$ eV/nm$^2$. A spread of 50 meV requires

$$f=s\sqrt{\frac{K}{kT}}=9.834\ \text{eV/nm}.$$

The minimum moves by a distance $f/K=0.00983$ nm, and the relaxation energy is $-f^2/(2K)=-48.35$ meV. With $c=20$ meV, the ratio of the two configuration integrals, evaluated numerically, gives $\Delta F=-28.35$ meV, in agreement with part (b). Putting the whole error into one coordinate is a simplification; for independent harmonic coordinates the contributions $f_i^2/(2K_i)$ add.

With a stiffness error the reference stiffness is $(1+\eta)K$. A Gaussian configuration integral is proportional to the inverse square root of the stiffness, so

$$\Delta F=\frac{kT}{2}\ln(1+\eta)=\frac{kT}{2}\left(\eta-\frac{\eta^2}{2}+\dots\right),$$

where the expansion holds for $|\eta|<1$. The mean is $m=\eta kT/2$. Since $\langle x^4\rangle=3(kT/K)^2$, the variance of $x^2$ is $2(kT/K)^2$, and $s^2=\eta^2(kT)^2/2$. The fluctuation term is then $-\eta^2kT/4$, which is the second term of the expansion. It grows in proportion to $T$. Here $D$ is not Gaussian, and the formula of part (b) holds to second order in $\eta$.

### Part (e): departure from the Gaussian form

*Question.* Derive the leading correction for a small skewness $g=\langle y^3\rangle/s^3$ and evaluate it for $g=0.1$. Does a larger supercell remove it?

*Answer.* Put $\lambda=1/kT$. Since $\langle y\rangle=0$,

$$\left\langle e^{-\lambda y}\right\rangle=1+\frac{\lambda^2s^2}{2}-\frac{\lambda^3gs^3}{6}+O(\lambda^4).$$

To third order the logarithm equals the sum of the last two written terms, because their products begin at fourth order. Multiplication by $-kT$ gives

$$\Delta F=m-\frac{s^2}{2kT}+\frac{gs^3}{6(kT)^2}+\dots$$

For the present numbers the new term is

$$\frac{0.1\times50^3}{6\times25.852^2}\ \text{meV}=3.12\ \text{meV},$$

about 6 % of the magnitude of the fluctuation term. Because $s/kT$ is not small, the neglected higher terms need to be examined. A shifted gamma distribution with the same mean, spread and skewness gives a full departure from the Gaussian result of 2.91 meV, so for that distribution the third-order term is a good estimate.

Now join four independent, statistically identical cells. Variances and third central moments add, so $s$ doubles while $g$ halves. The product $gs^3$ becomes four times larger, as does $s^2$. The distribution looks more Gaussian near its centre, but the correction per formula unit is unchanged. For the gamma distribution, numerical integration gives 11.63 meV for the fourfold cell, four times the single-cell value within rounding. The central limit theorem alone therefore does not justify stopping at the second-order term.

### Part (f): statistical error

*Question.* Find the standard error of the estimate $\bar D-v/(2kT)$, where $\bar D$ and $v$ are the sample mean and unbiased sample variance of $n=1000$ independent Gaussian frames. Compare it with direct exponential averaging.

*Answer.* The variance of $\bar D$ is $s^2/n$. The quantity $(n-1)v/s^2$ follows a chi-square distribution with $n-1$ degrees of freedom, whose variance is $2(n-1)$; hence the variance of $v$ is $2s^4/(n-1)$. For Gaussian data $\bar D$ and $v$ are independent, so their contributions add:

$$\sigma_{\rm est}^2=\frac{s^2}{n}+\left(\frac{s^2}{2kT}\right)^2\frac{2}{n-1}.$$

This gives

$$\sigma_{\rm est}=\sqrt{\frac{50^2}{1000}+48.35^2\times\frac{2}{999}}\ \text{meV}=2.68\ \text{meV}.$$

In 4000 simulated repetitions the observed spread was 2.70 meV. On the same samples, direct exponential averaging had a spread of 4.42 meV and a mean error of $+0.37$ meV relative to the true $\Delta F$. These two figures are themselves uncertain, by about 0.1 meV for the spread and by $4.42/\sqrt{4000}=0.07$ meV for the mean error. The positive sign follows from the convexity of $-\ln$: the average of $-\ln$ of a fluctuating sample mean exceeds $-\ln$ of its true mean.

The smaller error of the Gaussian estimate depends on the Gaussian assumption. With the skewness of part (e) it retains an error of about 3 meV however many frames are used. The error formula applies to independent frames. Successive frames of a trajectory are correlated, so the frames counted in $n$ should be taken far enough apart to be effectively independent.

### Part (g): polar and monoclinic hafnia

*Question.* Let the spread above belong to the polar orthorhombic phase, and let the monoclinic phase have $s_{\rm m}=40$ meV in a cell with the same number of atoms. How do the fluctuations alter the free-energy difference between the phases?

*Answer.* Subtracting the monoclinic correction from the orthorhombic one gives

$$\Delta F_{\rm o}-\Delta F_{\rm m}=(m_{\rm o}-m_{\rm m})-\frac{s_{\rm o}^2-s_{\rm m}^2}{2kT}.$$

The monoclinic fluctuation term is $-30.95$ meV. The fluctuation part of the difference is

$$-\frac{2500-1600}{2\times25.852}\ \text{meV}=-17.41\ \text{meV}$$

per supercell, or $-0.544$ meV per formula unit. It favours the orthorhombic phase. Within the Gaussian form equal spreads would cancel, however large each separate term; unequal skewnesses would not, since skewnesses of $+0.1$ and $-0.1$ at $s=50$ meV leave about 6 meV. The difference of the means must still be added. With 1000 independent frames per phase, the formula of part (f) gives a standard error of about 3.3 meV per supercell for the difference.

### Part (h): limits of the model and the real material

*Question.* Estimate the effects of quantum nuclei, volume relaxation and an operating temperature of 85 °C. What do the results imply for hafnia memory capacitors?

*Answer.* For a harmonic coordinate, a constant force error needs no quantum correction if the classical $s$ is used: completing the square merely displaces the oscillator and shifts all its levels by $c-f^2/(2K)$. This is exact only for a parabola. In an anharmonic well the displacement also changes the curvature, and a quantum correction remains. Frequency errors behave differently. For an oscillator of quantum $\hbar\omega$, the classical and quantum free energies are

$$F_{\rm cl}=kT\ln\frac{\hbar\omega}{kT},\qquad
F_{\rm q}=kT\ln\left[2\sinh\frac{\hbar\omega}{2kT}\right].$$

Take 285 vibrations, each with a rough quantum of 40 meV, and let the reference frequencies be 1 % higher. The classical shift is $285\,kT\ln1.01=73.3$ meV and the quantum shift is 87.5 meV. The classical treatment thus misses 14.2 meV in this single-frequency model. To leading order $F_{\rm q}-F_{\rm cl}=(\hbar\omega)^2/(24kT)$, so the missed part grows roughly as $\omega^2$: a common quantum of 50 meV gives 21.7 meV, and quanta spread evenly from 5 to 75 meV, with the same mean of 40 meV, give about 17 meV. The vibrations of hafnia cover a wide range, so the figure shows only the size of the effect. The 73.3 meV belongs to the classical correction, mainly to $m$; the chosen $m=20$ meV would then require a static offset of opposite sign.

At fixed pressure the cell may also relax. Let $\delta P$ be the reference pressure at the learned equilibrium volume $V_0$, minus the target pressure, and let $B$ be the reference bulk modulus. For a small volume change $v_V$ the Gibbs energy changes by

$$\delta G=-\delta P\,v_V+\frac{B v_V^2}{2V_0}.$$

Its minimum is at $v_V=V_0\delta P/B$, where $\delta G=-V_0(\delta P)^2/(2B)$. With rough values $V_0=1.088$ nm$^3$ and $B=200$ GPa, and an assumed $\delta P=0.5$ GPa, this is $-4.24$ meV.

At 358.15 K the fluctuation term is $-40.50$ meV if $s$ is held at 50 meV. In the force-error model $s$ rises to 54.63 meV and the term stays at $-48.35$ meV. The mean can change as well: with a stiffness error, as in part (d), it grows in proportion to $T$. Both $m$ and $s$ should therefore be sampled again at the temperature of use.

A spread of 50 meV in 96 atoms is about 0.5 meV per atom, a plausible size for a carefully fitted potential; many fits are less accurate. Since $s$ grows as the square root of the cell size, this figure per atom can be compared only between cells of similar size. Doubling $s$ would quadruple the fluctuation term and make the tail harder to sample. Density-functional calculations typically separate the polar and monoclinic phases by some tens of meV per formula unit, a rough figure. The shift of 0.544 meV found in part (g) would not reverse such an ordering, but it could matter between nearly degenerate structures. Real capacitor films also contain dopants, vacancies, grain boundaries and electrode interfaces. Their effect on $m$ and $s$ is not determined by this single-crystal model and requires sampling of cells that contain them. Nor does the correction remove the error of the density functional itself: it leads to the reference free energy, not to experiment. The numerical output lists the values used here.

## Calculated quantities

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
Atoms per supercell: 96
HfO2 formula units per supercell: 32
Mean difference m: 20.0 meV
Standard deviation s: 50.0 meV
Ratio s/kT: 1.934
Fluctuation term: -48.35 meV per supercell
Same by quadrature: -48.35 meV
Total correction: -28.35 meV per supercell
Fluctuation term: -1.511 meV per formula unit
Mean of D in reference ensemble: -76.70 meV
ML frames below that mean: 2.66 %
Model stiffness: 1000 eV/nm^2
Model force error: 9.834 eV/nm
Shift of minimum: 0.00983 nm
Relaxation energy: -48.35 meV
Total from configuration integrals: -28.35 meV
Monoclinic s: 40.0 meV
Monoclinic fluctuation term: -30.95 meV
Phase difference shift: -17.41 meV per supercell
Phase shift: -0.544 meV per formula unit
Assumed skewness: 0.10
Third-cumulant term: 3.12 meV
Full skewed-law excess: 2.91 meV
Excess for fourfold cell: 11.63 meV
Independent frames: 1000
Sampling error, cumulant formula: 2.68 meV
Sampling error, cumulant simulated: 2.70 meV
Sampling error, exponential: 4.42 meV
Bias, exponential: 0.37 meV
Rough vibrational quantum: 40 meV
Number of vibrations: 285
Common frequency error: 1.0 %
Classical shift from it: 73.3 meV
Quantum shift from it: 87.5 meV
Neglected quantum part: 14.2 meV
Rough cell volume: 1.088 nm^3
Rough bulk modulus: 200 GPa
Pressure error: 0.5 GPa
Neglected volume relaxation: -4.24 meV
Temperature of use: 358.15 K
Term there, s fixed: -40.50 meV
Force-error model, s there: 54.63 meV
Force-error model, term there: -48.35 meV
```
